# Electrofracture threshold of a filament: two derivations

A breakdown tree lengthens when one of its filaments advances. I want the field at which the energy released by an advance pays for the new wall of the filament. My system is a model polymer film between two flat electrodes, with a toughness and a stiffness that fall toward its melting point.

## Conventions and the claim

The film has thickness $L$ and lies between flat, rigid electrodes at voltage $V$. The field $F=V/L$ points along $z$. I write

- $\varepsilon$ for the absolute permittivity of the film, taken as independent of strain,
- $Y$ for Young's modulus,
- $r$ for the filament radius, $s=\pi r^2$ for its cross-section and $a$ for its length along $z$,
- $G$ for the energy spent per unit area of new filament wall.

An advance $da$ makes a wall area $2\pi r\,da$. The end face moves along without changing its area, so the cost per unit advance is $2\pi rG$.

The electrodes squeeze the film. For electrode area $A$ the capacitance is $\varepsilon A/L$, and at constant voltage the attraction between the electrodes is

$$P=-\frac{\partial}{\partial L}\left(\frac{\varepsilon A V^2}{2L}\right)=\frac{\varepsilon A V^2}{2L^2}.$$

The compressive stress is therefore $\sigma=P/A=\varepsilon F^2/2$. I take Poisson's ratio as zero and leave out lateral electric tractions, so the stress is uniaxial. With Hooke's law the strain energy density is

$$w=\frac{\sigma^2}{2Y}=\frac{\varepsilon^2F^4}{8Y}.$$

Two kinds of filament have to be kept apart.

**Strain-driven filament.** The core is broken and carries no more load, but it keeps the permittivity of the film. Neither the capacitance at a given thickness nor the electrode load then changes with $a$. The claim is

$$F_m=\left(\frac{16\,GY}{\varepsilon^2 r}\right)^{1/4}.$$

**Field-driven filament.** The core conducts and is joined to one electrode. I count the electrostatic release alone, and $F$ is the field at the end face. The claim is

$$F_e=\left(\frac{4G}{\varepsilon r}\right)^{1/2}.$$

In each case the filament can advance when $F$ exceeds the threshold.

## Route 1: total energy as a function of length

Here I write down the energy of the whole system for a filament of length $a$ and differentiate.

### Strain-driven filament

I give the filament a cell of cross-section $A$, with side walls free of traction. Over the length $a$ the load is borne by the area $A-s$, and over the length $L-a$ by the full area $A$. These two parts are in series, so the compliance (shortening per unit load) is

$$C(a)=\frac{a}{Y(A-s)}+\frac{L-a}{YA}+c_0 .$$

The constant $c_0$ holds the disturbances near the tip and the electrodes. It doesn't depend on $a$ as long as the tip is many cell widths away from both electrodes.

Let the electrodes be held at a fixed shortening $\Delta$. They do no work, and the elastic energy is $U=\Delta^2/(2C)$. The release per unit advance is

$$-\frac{dU}{da}=\frac{\Delta^2}{2C^2}\frac{dC}{da}=\frac{P^2}{2}\frac{dC}{da},$$

because $\Delta=PC$. The derivative of the compliance is

$$\frac{dC}{da}=\frac1Y\left(\frac1{A-s}-\frac1A\right)=\frac{s}{YA(A-s)} .$$

With $P=\sigma A$ this gives

$$-\frac{dU}{da}=\frac{\sigma^2}{2Y}\,\frac{sA}{A-s}.$$

For a cell much wider than the filament, $A/(A-s)\to1$, and the release becomes

$$R_m=ws=\frac{\varepsilon^2F^4}{8Y}\,\pi r^2 .$$

At constant voltage it is the load that stays fixed, not the shortening. The potential energy of film and load is then $P^2C/2-P\,(PC)=-P^2C/2$. Its decrease per unit advance is again $\tfrac12P^2\,dC/da$, so $R_m$ is the same. The strain energy $P^2C/2$ itself rises in this case; the load supplies twice that rise, and half of the supply is left for the wall.

Setting the release equal to the cost,

$$\frac{\varepsilon^2F^4}{8Y}\,\pi r^2=2\pi rG
\quad\Rightarrow\quad
F^4=\frac{16\,GY}{\varepsilon^2r},$$

which is $F_m$.

### Field-driven filament

The end face of the conducting filament and the opposite electrode bound a column of dielectric of cross-section $s$ and height $L-a$. I take the field in the column as uniform and straight. With charge $q$ on the end face, the column stores

$$U_e=\frac{q^2(L-a)}{2\varepsilon s}.$$

At fixed charge the release per unit advance is $q^2/(2\varepsilon s)$. Gauss's law at the end face gives $q=\varepsilon Fs$, and so

$$R_e=\tfrac12\varepsilon F^2\,\pi r^2 .$$

At fixed voltage I use the column capacitance $K=\varepsilon s/(L-a)$. The source supplies $V^2dK$, the field energy rises by half of this, and the other half is released:

$$\frac{V^2}{2}\frac{dK}{da}=\frac{\varepsilon sV^2}{2(L-a)^2}=\tfrac12\varepsilon F^2 s,
\qquad F=\frac{V}{L-a}.$$

The two electrical conditions agree. The balance now reads

$$\tfrac12\varepsilon F^2\,\pi r^2=2\pi rG
\quad\Rightarrow\quad
F^2=\frac{4G}{\varepsilon r},$$

which is $F_e$. In this column model $F$ grows with $a$ at fixed voltage, so a filament that has passed the threshold stays above it while $G$ and $r$ keep their values.

## Route 2: configurational force on the tip

Now I don't write a total energy at all. I find the force that drives the tip from the fields on a surface around it.

Let a static field $\psi$ have an energy density $h$ that depends on its gradient but not explicitly on $z$. The field equations then make the flux

$$\Pi_{zj}=h\,\delta_{zj}-\frac{\partial\psi}{\partial z}\,\frac{\partial h}{\partial(\partial_j\psi)}$$

free of divergence. In one dimension this can be seen directly. With $g=d\psi/dz$ and $h'=dh/dg$, the derivative of $h-gh'$ along $z$ is $-g\,dh'/dz$, and the field equation sets $dh'/dz=0$.

By the theorems of Noether and Eshelby, the energy released per unit advance of a tip is the integral of $\Pi_{zj}n_j$ over a surface that encloses the tip, with $n$ pointing outward. For an elastic displacement with several components, the second term is summed over the components.

### Strain-driven filament

The density is $h=\tfrac12Yg^2$, where $g$ is the axial strain. In a region of uniform axial strain

$$\Pi_{zz}=\tfrac12Yg^2-g\,(Yg)=-\tfrac12Yg^2 .$$

My surface consists of a plane ahead of the tip, a plane behind it, the outer wall of the cell and the filament wall between the planes. Both walls are free of traction and have $n_z=0$, so they add nothing. The planes lie far enough from the tip for the strain on each to be uniform.

Equilibrium requires the same total force $P$ through both planes. Ahead of the tip the strain has magnitude $P/(YA)$, and behind it $P/[Y(A-s)]$. The outward normal is $+z$ on the front plane and $-z$ on the back plane. The driving force is

$$J_m=-\frac{P^2}{2YA}+\frac{P^2}{2Y(A-s)}=\frac{P^2}{2Y}\,\frac{s}{A(A-s)} .$$

With $P=\sigma A$ and $A\gg s$ this is $J_m=\sigma^2s/(2Y)=ws$.

The force balance can't be skipped here. Equal strains on both planes would give $-wA+w(A-s)=-ws$, which has the wrong sign. The higher strain of the reduced section behind the tip turns the result positive.

The wall resists with $2\pi rG$ per unit advance. Hence

$$\frac{\varepsilon^2F^4}{8Y}\,\pi r^2=2\pi rG,$$

and $F_m$ follows again.

### Field-driven filament

At fixed electrode potentials the density to use is the electric enthalpy, $h=-\tfrac12\varepsilon|\nabla\varphi|^2$, with $\varphi$ the potential. I lay the surface in the dielectric, close against the conductor.

On the flat end face the field is normal to the surface and has magnitude $F$, so

$$\Pi_{zz}=-\tfrac12\varepsilon F^2+\varepsilon F^2=\tfrac12\varepsilon F^2 .$$

On the side wall the normal is radial, and the component needed is $\Pi_{z\rho}=\varepsilon\,\partial_z\varphi\,\partial_\rho\varphi$, with $\rho$ the radial coordinate. The wall is an equipotential, so $\partial_z\varphi=0$ there and the side adds nothing. Inside the conductor there is no field. What remains is

$$J_e=\tfrac12\varepsilon F^2\,\pi r^2 ,$$

and $J_e=2\pi rG$ gives $F_e$ again. If the field varies over the end face, $F^2$ in this result is its mean over the face.

## What each route assumes

Both routes share these premises:

- The film is homogeneous and linear, with small strain and a permittivity independent of strain.
- The electrode traction $\varepsilon F^2/2$ is the whole mechanical load.
- The filament keeps its radius, and the wall energy $2\pi rG$ is the whole cost of an advance.
- The advance is slow enough for static fields, and kinetic energy is left out.
- The cell is much wider than the filament.

**Route 1** needs a statement of what is held fixed. For the strain-driven filament I checked fixed shortening and fixed load; for the field-driven one, fixed charge and fixed voltage. It also needs a model of the complete system: two loaded sections in series, or a straight column of field between end face and electrode.

**Route 2** needs no expression for the energy of the complete system. In its place it needs properties that don't vary along $z$, no body force, and fields known on the enclosing surface. For the field-driven filament it asks for less than route 1, since flux leaving the side wall doesn't alter $J_e$ at a given end-face field.

The permittivity of the broken core matters to the strain-driven result. Suppose the core were emptied to vacuum. With $\Phi=\varepsilon FA$ the electric flux through the cell, the sections in series give an extra release per unit advance at fixed voltage of

$$-\frac{\Phi^2}{2}\left(\frac{1}{\varepsilon A-(\varepsilon-\varepsilon_0)s}-\frac1{\varepsilon A}\right)\;\to\;-\tfrac12(\varepsilon-\varepsilon_0)F^2s
\qquad(A\gg s).$$

This is a loss, and it would have to be subtracted from $ws$. The formula for $F_m$ holds for a core that keeps the permittivity $\varepsilon$.

## Where the two thresholds meet

At a common field the ratio of the two releases is

$$\frac{R_m}{R_e}=\frac{\varepsilon F^2}{4Y}.$$

They are equal at $\varepsilon F^2=4Y$. The ratio of the thresholds is

$$\frac{F_m}{F_e}=\left(\frac{Yr}{G}\right)^{1/4},$$

so the thresholds coincide at $r=G/Y$.

This crossing is a formal one. The compression of the film is $\sigma/Y=\varepsilon F^2/(2Y)$, which equals 2 at the crossing, while no film can be shortened by more than its own thickness. Small strain means $\varepsilon F^2\ll 2Y$. Within the premises, then, $R_m<R_e$ and $F_e<F_m$.

A large-strain model leads to the same verdict. Let the film obey $\tfrac12\varepsilon(V/d)^2=Y\ln(L_0/d)$, with $L_0$ the thickness at zero voltage and $d$ the actual one. Then

$$V^2=\frac{2Y}{\varepsilon}\,d^2\ln\frac{L_0}{d}$$

has its maximum at $\ln(L_0/d)=\tfrac12$. Up to that voltage the stable film satisfies $\varepsilon(V/d)^2\le Y$. It collapses as a whole before it reaches $4Y$.

## The film on heating

I assume a relative permittivity of 2.5, a filament radius of 1 µm and a melting point of 400 K. At 300 K I assume $G=$ 0.1 J/m² and $Y=$ 1 GPa. Toward the melting point $T_m$ I assume the laws

$$G\propto m,\qquad Y\propto m^2,\qquad m=\frac{T_m-T}{T_m-T_a},$$

where $T_a$ is the reference temperature of 300 K. I hold $\varepsilon$ and $r$ fixed. The thresholds then scale as

$$F_m\propto m^{3/4},\qquad F_e\propto m^{1/2}.$$

At the strain-driven threshold the compression is

$$\frac{\varepsilon F_m^2}{2Y}=2\sqrt{\frac{G}{rY}}\propto m^{-1/2}.$$

| $T$ (K) | $G$ (J/m²) | $Y$ (GPa) | $F_m$ (V/nm) | $F_e$ (V/nm) | compression at $F_m$ |
|---|---|---|---|---|---|
| 300 | 0.100 | 1.00 | 1.34 | 0.134 | 0.0200 |
| 350 | 0.0500 | 0.250 | 0.799 | 0.0951 | 0.0283 |
| 380 | 0.0200 | 0.0400 | 0.402 | 0.0601 | 0.0447 |

Both thresholds fall on heating, and $F_m$ falls by the larger factor. The compression at $F_m$ rises, because in this model $Y$ drops faster than $G$. If I accept the linear theory up to a compression of 0.1, the strain-driven formula may be used up to 396 K.

In this film at 300 K and $F=F_m$, the loss found above for an emptied core is larger than the strain release. An emptied, insulating filament would therefore not advance at that field.

## Consequence for branching

At a given field the strain-driven criterion sets a smallest radius,

$$r_{\min}=\frac{16\,GY}{\varepsilon^2F^4},$$

and the field-driven one sets $4G/(\varepsilon F^2)$. A thinner branch can't pay for its wall.

Let a filament split into two equal branches with the same total cross-section. Each branch has radius $r/\sqrt2$. The strain-driven threshold then rises by the factor $2^{1/8}=$ 1.09 and the field-driven one by $2^{1/4}=$ 1.19. For a tree that keeps its cross-section at each split, every generation of branches needs a higher field at its tips than the one before.